# Minority holes in an n-type base: incomplete ionisation and degeneracy

I want the hole density $p$ in the neutral n-type base of a pnp transistor when the donors are partly frozen out, and then when the electrons are degenerate. In both cases I need $p$ in terms of quantities that belong to the majority side.

## Premises and conventions

- The base is uniform, neutral and in thermal equilibrium at temperature $T$, with chemical potential $\mu$. I write $\beta = 1/kT$.
- It contains $N_d$ donors per volume and no acceptors.
- The bands are parabolic with edges $E_c$ and $E_v$ and gap $E_g = E_c - E_v$. The density-of-states masses $m_c$ and $m_v$ include all valleys and all hole bands.
- Each donor has one bound orbital, at energy $E_c - E_d$, so $E_d > 0$ is the ionisation energy. It holds no electron, or one electron of either spin. Double occupation is excluded.
- $E_g$, $E_d$ and the masses do not depend on temperature or doping.
- Holes are dilute: $\mu - E_v \gg kT$, and $p \ll n$.

## Carrier densities

With $\varepsilon$ measured upwards from $E_c$, the conduction band has the density of states

$$g_c(\varepsilon) = \frac{1}{2\pi^2}\left(\frac{2m_c}{\hbar^2}\right)^{3/2}\sqrt{\varepsilon}.$$

I multiply by the Fermi function, set $\varepsilon = kTx$ and define $\eta = (\mu - E_c)/kT$. This gives

$$n = N_c F_{1/2}(\eta), \qquad N_c = 2\left(\frac{m_c kT}{2\pi\hbar^2}\right)^{3/2},$$

$$F_{1/2}(\eta) = \frac{2}{\sqrt{\pi}}\int_0^\infty \frac{\sqrt{x}\,dx}{e^{x-\eta}+1}.$$

The factor $2/\sqrt{\pi}$ belongs to my definition of $F_{1/2}$. With it, $F_{1/2}(\eta) \to e^{\eta}$ for $\eta \to -\infty$, because $\int_0^\infty \sqrt{x}\,e^{-x}dx = \sqrt{\pi}/2$.

The same integral for the holes has the argument $-(\mu - E_v)/kT = -\beta E_g - \eta$. This is large and negative by premise, so

$$p = N_v\, e^{-\beta E_g - \eta}, \qquad N_v = 2\left(\frac{m_v kT}{2\pi\hbar^2}\right)^{3/2}. \tag{1}$$

I define $n_i^2$ by the non-degenerate product,

$$n_i^2 = N_c N_v e^{-\beta E_g}.$$

Equation (1) then reads $p = (n_i^2/N_c)\,e^{-\eta}$.

## Case A: non-degenerate electrons, incomplete ionisation

Here I add the premise $e^{\eta} \ll 1$. Then $n = N_c e^{\eta}$, and (1) becomes $p = n_i^2/n$. What remains is to find $n$.

**Donor occupation.** In the grand canonical sum for one donor, the empty state has weight 1. The two spin states together have weight $2e^{\beta(\mu - E_c + E_d)}$. The ionised density is therefore

$$N_d^+ = \frac{N_d}{1 + 2e^{\eta + \beta E_d}} = \frac{N_d}{1 + n/n_1}, \qquad n_1 = \frac{N_c}{2}e^{-\beta E_d}.$$

The last form uses $e^{\eta} = n/N_c$.

**Neutrality.** The full condition is $n = p + N_d^+$. Since $p \ll n$, I drop $p$ and get $n(1 + n/n_1) = N_d$, or

$$\frac{n^2}{n_1} + n - N_d = 0.$$

The product of the roots is negative, so there is one positive root:

$$n = \frac{n_1}{2}\left(\sqrt{1 + \frac{4N_d}{n_1}} - 1\right) = \frac{2N_d}{1 + \sqrt{1 + 4N_d/n_1}}.$$

The second form follows on multiplying and dividing by the bracket with a plus sign. Substitution into $p = n_i^2/n$ yields

$$\boxed{\,p = \frac{n_i^2}{2N_d}\left(1 + \sqrt{1 + \frac{4N_d}{n_1}}\right)\,} \tag{2}$$

**Exhaustion, $N_d \ll n_1$.** The square root tends to 1, and

$$p \to \frac{n_i^2}{N_d} \propto T^3 e^{-E_g/kT}.$$

**Freeze-out, $N_d \gg n_1$.** I take out the leading factor by setting $u = \tfrac12\sqrt{n_1/N_d}$. Equation (2) is then identical to

$$p = \frac{n_i^2}{\sqrt{N_d n_1}}\left(u + \sqrt{1 + u^2}\right).$$

For $u \to 0$ the bracket tends to 1. Inserting $n_i^2$ and $n_1$ gives

$$p \to N_v\sqrt{\frac{2N_c}{N_d}}\; e^{-(E_g - E_d/2)/kT} \propto T^{9/4} e^{-(E_g - E_d/2)/kT}.$$

The power is $\tfrac32$ from $N_v$ plus $\tfrac34$ from $\sqrt{N_c}$.

**Between the limits.** I can also get the slope of an Arrhenius plot at any ionised fraction $f = n/N_d$. The neutrality condition is $n_1 = n^2/(N_d - n)$. Taking logarithms and differentiating at fixed $N_d$,

$$d\ln n_1 = \left(2 + \frac{n}{N_d - n}\right)d\ln n = \frac{2-f}{1-f}\,d\ln n.$$

From the definitions, $-d\ln n_1/d\beta = E_d + \tfrac32 kT$ and $-d\ln n_i^2/d\beta = E_g + 3kT$. Since $\ln p = \ln n_i^2 - \ln n$,

$$-\frac{d\ln p}{d\beta} = E_g + 3kT - \frac{1-f}{2-f}\left(E_d + \tfrac32 kT\right). \tag{3}$$

A law $T^m e^{-E/kT}$ has slope $E + mkT$. At $f \to 1$ I read off $E = E_g$, $m = 3$. At $f \to 0$ I read off $E = E_g - E_d/2$, $m = \tfrac94$. Both agree with the limits above.

## Case B: degenerate electrons

Now I drop the premise $e^{\eta} \ll 1$ but keep the holes dilute. Equation (1) still holds, and $N_c = n/F_{1/2}(\eta)$. Hence

$$\boxed{\,p = \frac{n_i^2}{n}\,F_{1/2}(\eta)\,e^{-\eta}\,} \tag{4}$$

I have not used neutrality or a donor model here. If $n$ is known, $n = N_c F_{1/2}(\eta)$ fixes $\eta$, since $F_{1/2}$ increases with $\eta$. If all donors are ionised, $n = N_d$.

To see which way the correction goes, I move $e^{-\eta}$ under the integral:

$$F_{1/2}(\eta)\,e^{-\eta} = \frac{2}{\sqrt{\pi}}\int_0^\infty \frac{\sqrt{x}\,dx}{e^{x} + e^{\eta}} < 1.$$

The integrand falls as $\eta$ rises. In these rigid bands, degeneracy therefore makes $p$ smaller than $n_i^2/n$, and increasingly so as $\eta$ grows. For $\eta \to -\infty$ the factor tends to 1 and $np = n_i^2$ returns.

The two corrections act differently. Incomplete ionisation raises $p$ above $n_i^2/N_d$ by lowering $n$. Degeneracy lowers the product $np$ itself.

## Illustration: a model silicon base at low temperature

I take $T$ = 77 K and $N_d$ = 10¹⁷ cm$^{-3}$. The model parameters are assumed: $E_g$ = 1.17 eV, $E_d$ = 45 meV, $m_c$ = 1.1 $m_e$ and $m_v$ = 0.7 $m_e$, with $m_e$ the free-electron mass.

| Quantity | Value |
|---|---|
| $kT$ | 6.64 meV |
| $N_c$ | 3.76 × 10¹⁸ cm$^{-3}$ |
| $N_v$ | 1.91 × 10¹⁸ cm$^{-3}$ |
| $n_1$ | 2.13 × 10¹⁵ cm$^{-3}$ |
| $n$ | 1.36 × 10¹⁶ cm$^{-3}$ |
| $f = n/N_d$ | 0.136 |
| $n_i^2$ | 1.90 × 10⁻⁴⁰ cm$^{-6}$ |
| $p$ from (2) | 1.40 × 10⁻⁵⁶ cm$^{-3}$ |

The ratio $n/N_c$ is 0.0036, so case A applies. As a check on that premise, I solve $n = N_d^+$ with the full $F_{1/2}$ and insert the resulting $\eta$ in (4). The hole density comes out lower than (2) by 0.068 percent.

Setting $n = N_d$ would give $p = n_i^2/N_d$. Equation (2) is larger by the factor 7.36. The freeze-out limit alone gives 6.84 for this factor. In (3), the weight $(1-f)/(2-f)$ is 0.464, compared with $\tfrac12$ in full freeze-out.

The equilibrium $p$ is a statistical mean, and it enters the transistor as the prefactor of the injected density. I apply a forward voltage $V$ = 1.05 V across the emitter junction and assume that the hole quasi-Fermi level is flat through the depletion layer. At the base edge it then lies $qV$ below that of the electrons, where $q$ is the elementary charge. If $n$ keeps its equilibrium value, (1) with the hole quasi-Fermi level in place of $\mu$ gives

$$p_{\rm edge} = p\,e^{qV/kT}.$$

The result is $p_{\rm edge}$ = 7.41 × 10¹² cm$^{-3}$. This is 5.5 × 10⁻⁴ of $n$, consistent with leaving $n$ unchanged. Had I counted every donor as ionised, $p_{\rm edge}$ at the same voltage would have come out too small by the same factor of 7.36.